# Choosing a Remote-Donor Disorder Potential for a Two-Dimensional Electron Gas: verification in Python

```python
"""Random potential of remote donors in a screened two-dimensional electron gas.

Result under test (strong screening, independent donors):
    rms = (pi hbar^2/m) * sqrt(n_d/(8 pi)) / d
n_d: donors per area; d: distance from donor plane to electron sheet;
m: effective mass; D = m/(pi hbar^2): density of states;
q_s = e^2 D/(2 eps): Thomas-Fermi screening wave vector.
Lengths are in nm, energies in meV. U is the electron potential energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import exp1, gammaincc, j1

# ---------- rough typical parameters of a GaAs/AlGaAs heterostructure ----------
mass_ratio, eps_r = 0.067, 12.9
n_d = 3e11 * 1e-14            # donors per nm^2
n_e = n_d                     # electrons per nm^2
d = 30.0                      # nm
meV = 1e-3 * const.e
hbar2_m = const.hbar**2 / (mass_ratio * const.m_e) / meV * 1e18   # meV nm^2
coul = const.e**2 / (2 * const.epsilon_0 * eps_r) / meV * 1e9     # e^2/(2 eps)
inv_dos = np.pi * hbar2_m     # 1/D, meV nm^2
dos = 1 / inv_dos
q_s = coul * dos
fermi_energy = n_e * inv_dos
k_f = np.sqrt(2 * np.pi * n_e)


def continuum_rms(response):
    """Rms for independent donors; response(q) is |U_q| per donor."""
    value = quad(lambda x: x * response(x / d)**2, 0, 40,
                 epsabs=0, epsrel=1e-10, limit=300)[0]
    return np.sqrt(n_d * value / (2 * np.pi * d**2))


def strong(q):
    return inv_dos * np.exp(-q * d)


def thomas_fermi(q):
    return coul * np.exp(-q * d) / (q + q_s)


rms_formula = inv_dos * np.sqrt(n_d / (8 * np.pi)) / d
assert abs(continuum_rms(strong) / rms_formula - 1) < 1e-8
assert abs(rms_formula - 1.3) < 0.05

s = q_s * d
finite_factor = 4 * s**2 * ((1 + 2*s) * np.exp(2*s) * exp1(2*s) - 1)
rms_tf = rms_formula * np.sqrt(finite_factor)
assert abs(continuum_rms(thomas_fermi) / rms_tf - 1) < 1e-7

# ---------- thickness of the electron layer: Fang-Howard state ----------


def layer_energy(b):
    """Kinetic plus Hartree energy per electron, without depletion charge."""
    top = 60 / b
    kinetic = quad(lambda z: b**3 / 2 * (1 - b*z/2)**2 * np.exp(-b*z),
                   0, top, limit=200)[0] * hbar2_m / 2
    field = quad(lambda z: gammaincc(3, b*z)**2, 0, top, limit=200)[0]
    return kinetic + coul * n_e * field


b_fh = (33 / 4 * coul * n_e / hbar2_m)**(1 / 3)
b_numeric = minimize_scalar(layer_energy, bounds=(0.05, 1.0), method="bounded",
                            options={"xatol": 1e-7}).x
assert abs(b_numeric / b_fh - 1) < 1e-3


def thick_layer(q):
    x = q / b_fh
    overlap = (1 + x)**-3
    form = (8 + 9*x + 3*x**2) / (8 * (1 + x)**3)
    return coul * np.exp(-q * d) * overlap / (q + q_s * form)


def poisson_response(q, thick):
    """Solve Poisson's equation and the electron response together."""
    step, half = 0.2, 1000
    z = step * np.arange(-half, half + 1)
    size = z.size
    if thick:
        zp = np.maximum(z, 0)
        profile = b_fh**3 / 2 * zp**2 * np.exp(-b_fh * zp)
    else:
        profile = np.zeros(size)
        profile[half] = 1 / step
    matrix = np.zeros((size + 1, size + 1))
    i = np.arange(size)
    matrix[i, i] = -2 / step**2 - q**2
    matrix[i[:-1], i[1:]] = 1 / step**2
    matrix[i[1:], i[:-1]] = 1 / step**2
    matrix[:size, size] = -2 * coul * dos * profile
    matrix[size, :size] = -step * profile      # last unknown: mean U in layer
    matrix[size, size] = 1
    source = np.zeros(size + 1)
    source[half - int(round(d / step))] = 2 * coul / step
    return np.linalg.solve(matrix, source)[size]


q_test = 0.04
poisson_sheet = poisson_response(q_test, False)
poisson_thick = poisson_response(q_test, True)
assert abs(-poisson_sheet / thomas_fermi(q_test) - 1) < 1e-3
assert abs(-poisson_thick / thick_layer(q_test) - 1) < 1e-3
rms_thick = continuum_rms(thick_layer)

# ---------- temperature ----------


def screening_fraction(temperature):
    kt = const.k * temperature / meV
    return 1 - np.exp(-fermi_energy / kt)


def thermal_rms(temperature):
    q_t = q_s * screening_fraction(temperature)
    return continuum_rms(lambda q: coul * np.exp(-q * d) / (q + q_t))


for temp in (77.0, 300.0):
    kt = const.k * temp / meV
    mu = kt * np.log(np.expm1(fermi_energy / kt))
    dmu = 1e-3 * kt
    density = [quad(lambda e: dos / (np.exp((e - m) / kt) + 1), 0,
                    max(mu, 0) + 45*kt, epsabs=0, epsrel=1e-12, limit=300)[0]
               for m in (mu - dmu, mu, mu + dmu)]
    assert abs(density[1] / n_e - 1) < 1e-7
    slope = (density[2] - density[0]) / (2 * dmu)
    assert abs(slope / dos / screening_fraction(temp) - 1) < 1e-5

# ---------- exchange, from the exchange hole of free electrons ----------
hole_integral = quad(lambda x: (j1(x) / x)**2, 1e-12, 200, limit=1000)[0]


def exchange_density(n):
    kf = np.sqrt(2 * np.pi * n)
    per_electron = -coul / (2*np.pi) * 2 * np.pi * n / kf * hole_integral
    return n * per_electron


dn = 1e-3 * n_e
f_x = (exchange_density(n_e + dn) - 2 * exchange_density(n_e)
       + exchange_density(n_e - dn)) / dn**2
g_x = q_s / (np.pi * k_f)
assert abs(-f_x * dos / g_x - 1) < 1e-3
rms_exchange = continuum_rms(
    lambda q: coul * np.exp(-q * d) / (q * (1 - g_x) + q_s))

# ---------- share of the variance beyond 2 k_F ----------
x_f = 2 * k_f * d
share_2kf = (1 + 2*x_f) * np.exp(-2*x_f)
share_numeric = 4 * quad(lambda x: x * np.exp(-2*x), x_f, x_f + 30,
                         epsabs=0, epsrel=1e-10)[0]
assert abs(share_numeric / share_2kf - 1) < 1e-6

# ---------- random potentials by Fourier transform ----------
cells, nodes, samples = 110, 256, 300
donors = cells**2
length = cells / np.sqrt(n_d)
h = length / nodes
q_axis = 2 * np.pi * np.fft.fftfreq(nodes, h)
q_grid = np.hypot(q_axis[:, None], q_axis[None, :])
filter_strong = -strong(q_grid)
filter_tf = -thomas_fermi(q_grid)
filter_strong[0, 0] = filter_tf[0, 0] = 0.0

rng = np.random.default_rng(20)
variances, variances_tf, third = [], [], []
power = np.zeros((nodes, nodes))
highest, lowest = -np.inf, np.inf
for k in range(samples):
    site = rng.integers(0, nodes**2, donors)
    counts = np.bincount(site, minlength=nodes**2).reshape(nodes, nodes)
    rho = np.fft.fft2(counts)
    u = np.fft.ifft2(rho * filter_strong).real / h**2
    if k == 0:
        first_site, first_u = site, u
    variances.append(np.mean(u**2))
    third.append(np.mean(u**3))
    variances_tf.append(np.sum(np.abs(rho * filter_tf)**2) / length**4)
    power += np.abs(rho * filter_strong)**2
    highest, lowest = max(highest, u.max()), min(lowest, u.min())
variances, variances_tf = np.array(variances), np.array(variances_tf)
rms_mc = np.sqrt(variances.mean())
error_var = variances.std(ddof=1) / np.sqrt(samples)
error_rms = error_var / (2 * rms_mc)
lost = 8 * np.pi * d**2 / length**2
var_cell = rms_formula**2 * (1 - lost)
mode_sum = n_d / length**2 * np.sum(filter_strong**2)
assert abs(mode_sum / var_cell - 1) < 5e-4      # periodic images: about 2e-4
assert abs(variances.mean() - var_cell) < 4 * error_var
error_tf = variances_tf.std(ddof=1) / np.sqrt(samples)
var_tf_cell = rms_tf**2 - n_d * inv_dos**2 / length**2
assert abs(variances_tf.mean() - var_tf_cell) < 4 * error_tf
scatter = variances.std(ddof=1) / variances.mean()
scatter_formula = 2 * np.sqrt(np.pi) * d / length
assert abs(scatter / scatter_formula - 1) < 0.2  # 300 samples: 4% error
assert highest < fermi_energy                    # no depleted region

# one realization against a direct sum over donors and periodic images
dx, dy = (first_site // nodes) * h, (first_site % nodes) * h
probes = rng.integers(0, nodes, (30, 2))
direct = []
for a, b in probes:
    rx = (a*h - dx + length/2) % length - length/2
    ry = (b*h - dy + length/2) % length - length/2
    total = 0.0
    for ix in range(-4, 5):
        for iy in range(-4, 5):
            r2 = (rx + ix*length)**2 + (ry + iy*length)**2
            total -= np.sum(d / (2*np.pi * (r2 + d*d) * np.sqrt(r2 + d*d)))
    direct.append(inv_dos * total)
direct = np.array(direct)
from_fft = first_u[probes[:, 0], probes[:, 1]]
direct_gap = np.max(np.abs((direct - direct.mean())
                           - (from_fft - from_fft.mean())))
assert direct_gap < 1e-3

# autocorrelation and skewness
corr = np.fft.ifft2(power).real
corr /= corr[0, 0]
corr_rows = []
for k in (4, 8, 16):
    r = k * h
    infinite = (1 + r**2 / (4*d**2))**-1.5
    measured = (corr[k, 0] + corr[0, k]) / 2
    assert abs(measured - (infinite - lost) / (1 - lost)) < 0.015
    corr_rows.append((r, measured, infinite))
skew = np.mean(third) / rms_mc**3
skew_formula = -(8*np.pi)**1.5 / (28 * np.pi**2 * d * np.sqrt(n_d))
assert abs(skew - skew_formula) < 0.04

# ---------- ordered donors: one at random in each square cell ----------
side = length / cells
m_axis = np.arange(-64, 65)
q_m = 2 * np.pi * m_axis / length
qq = np.hypot(q_m[:, None], q_m[None, :])
weight = strong(qq)**2
weight[64, 64] = 0.0
cell_factor = np.sinc(q_m * side / (2*np.pi))**2
structure = 1 - cell_factor[:, None] * cell_factor[None, :]
var_ordered = n_d / length**2 * np.sum(structure * weight)
corner = side * np.arange(cells)
cx, cy = [c.ravel() for c in np.meshgrid(corner, corner, indexing="ij")]
ordered = []
for k in range(12):
    px = cx + side * rng.random(donors)
    py = cy + side * rng.random(donors)
    rho = np.exp(-1j * np.outer(q_m, px)) @ np.exp(-1j * np.outer(py, q_m))
    ordered.append(np.sum(np.abs(rho)**2 * weight) / length**4)
assert abs(np.mean(ordered) / var_ordered - 1) < 0.06  # 12 samples

# ---------- output ----------
print(f"effective mass ratio            {mass_ratio:.3f}")
print(f"relative permittivity           {eps_r:.1f}")
print(f"donor density                   {n_d*1e14:.2e} cm^-2")
print(f"donor density                   {n_d:.4f} nm^-2")
print(f"electron density                {n_e*1e14:.2e} cm^-2")
print(f"spacer d                        {d:.1f} nm")
print(f"hbar^2/m                        {hbar2_m:.1f} meV nm^2")
print(f"1/D = pi hbar^2/m               {inv_dos:.1f} meV nm^2")
print(f"e^2/(2 eps)                     {coul:.1f} meV nm")
print(f"screening wave vector q_s       {q_s:.4f} nm^-1")
print(f"q_s d                           {s:.3f}")
print(f"Fermi energy                    {fermi_energy:.2f} meV")
print(f"Fermi wave vector               {k_f:.4f} nm^-1")
print(f"cell side L                     {length:.1f} nm")
print(f"grid nodes per side             {nodes}")
print(f"node spacing                    {h:.3f} nm")
print(f"donors per cell                 {donors}")
print(f"realizations                    {samples}")
print(f"rms, strong-screening formula   {rms_formula:.4f} meV")
print(f"rms, formula for finite cell    {np.sqrt(var_cell):.4f} meV")
print(f"rms, Fourier ensemble           {rms_mc:.4f} meV")
print(f"standard error of ensemble rms  {error_rms:.4f} meV")
print("rms, first four realizations    "
      + " ".join(f"{np.sqrt(v):.3f}" for v in variances[:4]) + " meV")
print(f"variance lost with q=0          {100*lost:.3f} %")
print(f"variance scatter, ensemble      {100*scatter:.2f} %")
print(f"variance scatter, formula       {100*scatter_formula:.2f} %")
print(f"largest gap to direct sum       {direct_gap:.1e} meV")
print(f"highest potential in ensemble   {highest:.2f} meV")
print(f"lowest potential in ensemble    {lowest:.2f} meV")
for r, measured, infinite in corr_rows:
    print(f"autocorrelation at {r:6.2f} nm    {measured:.4f} ensemble, "
          f"{infinite:.4f} formula")
print(f"skewness, ensemble              {skew:.3f}")
print(f"skewness, formula               {skew_formula:.3f}")
print(f"Poisson solver, sheet, q=0.04/nm {poisson_sheet:.2f} meV nm^2")
print(f"formula, sheet, q=0.04/nm       {-thomas_fermi(q_test):.2f} meV nm^2")
print(f"Poisson solver, thick layer     {poisson_thick:.2f} meV nm^2")
print(f"formula, thick layer            {-thick_layer(q_test):.2f} meV nm^2")
print(f"finite-screening variance factor {finite_factor:.4f}")
print(f"rms, finite screening, formula  {rms_tf:.4f} meV")
print(f"rms, finite screening, ensemble {np.sqrt(variances_tf.mean()):.4f} meV")
print(f"Fang-Howard b                   {b_fh:.4f} nm^-1")
print(f"mean electron depth 3/b         {3/b_fh:.2f} nm")
print(f"rms, finite screening + thickness {rms_thick:.4f} meV")
for temp in (4.2, 77.0, 300.0):
    print(f"at {temp:5.1f} K: q_s factor {screening_fraction(temp):.4f}, "
          f"sheet rms {thermal_rms(temp):.4f} meV")
print(f"exchange parameter g            {g_x:.4f}")
print(f"rms, finite screening + exchange {rms_exchange:.4f} meV")
print(f"variance share beyond 2k_F      {share_2kf:.2e}")
print(f"donor cell side, ordered case   {side:.2f} nm")
print(f"rms, ordered donors, simulation {np.sqrt(np.mean(ordered)):.4f} meV")
print(f"rms, ordered donors, formula    {np.sqrt(var_ordered):.4f} meV")
print("all assertions hold")
```

Printed output:

```
effective mass ratio            0.067
relative permittivity           12.9
donor density                   3.00e+11 cm^-2
donor density                   0.0030 nm^-2
electron density                3.00e+11 cm^-2
spacer d                        30.0 nm
hbar^2/m                        1137.3 meV nm^2
1/D = pi hbar^2/m               3573.0 meV nm^2
e^2/(2 eps)                     701.4 meV nm
screening wave vector q_s       0.1963 nm^-1
q_s d                           5.889
Fermi energy                    10.72 meV
Fermi wave vector               0.1373 nm^-1
cell side L                     2008.3 nm
grid nodes per side             256
node spacing                    7.845 nm
donors per cell                 12100
realizations                    300
rms, strong-screening formula   1.3012 meV
rms, formula for finite cell    1.2976 meV
rms, Fourier ensemble           1.2969 meV
standard error of ensemble rms  0.0019 meV
rms, first four realizations    1.292 1.239 1.293 1.246 meV
variance lost with q=0          0.561 %
variance scatter, ensemble      5.12 %
variance scatter, formula       5.30 %
largest gap to direct sum       5.4e-05 meV
highest potential in ensemble   5.00 meV
lowest potential in ensemble    -8.25 meV
autocorrelation at  31.38 nm    0.6945 ensemble, 0.6958 formula
autocorrelation at  62.76 nm    0.3271 ensemble, 0.3300 formula
autocorrelation at 125.52 nm    0.0748 ensemble, 0.0802 formula
skewness, ensemble              -0.280
skewness, formula               -0.277
Poisson solver, sheet, q=0.04/nm -893.99 meV nm^2
formula, sheet, q=0.04/nm       -893.98 meV nm^2
Poisson solver, thick layer     -712.55 meV nm^2
formula, thick layer            -712.56 meV nm^2
finite-screening variance factor 0.7511
rms, finite screening, formula  1.1277 meV
rms, finite screening, ensemble 1.1231 meV
Fang-Howard b                   0.2481 nm^-1
mean electron depth 3/b         12.09 nm
rms, finite screening + thickness 0.9705 meV
at   4.2 K: q_s factor 1.0000, sheet rms 1.1277 meV
at  77.0 K: q_s factor 0.8012, sheet rms 1.3665 meV
at 300.0 K: q_s factor 0.3394, sheet rms 2.7311 meV
exchange parameter g            0.4551
rms, finite screening + exchange 1.1969 meV
variance share beyond 2k_F      1.22e-06
donor cell side, ordered case   18.26 nm
rms, ordered donors, simulation 0.2704 meV
rms, ordered donors, formula    0.2712 meV
all assertions hold
```
